**Trans and cis CO interaction constants from shared d-pi orbitals**

The program tests that back-bonding in octahedral M(CO)6 gives k_trans = 2 k_cis when six independent electrons fill the d-pi levels and all d-pi couplings are equal. Here k_cis and k_trans are mixed second derivatives of the energy with respect to two CO stretches at right angles or opposite each other. It builds a 15-orbital Hamiltonian from the geometry, differentiates its energy numerically, and asserts that all fifteen pair constants agree with the closed formula. It also asserts the fourth-power onset in the coupling, the loss of the cis constant when the shared d orbital is decoupled, and the failure of the ratio for unequal couplings. For the model parameters the output gives 0.795 eV/Å² for cis and 1.590 eV/Å² for trans. A further assertion confirms the formula for a d level that responds to the d charge, which lowers the ratio to 1.63. Separately, direct pi*–pi* coupling held fixed during the stretches gives a ratio of 2.60, and coupling of the intrinsic CO dipoles, without the dipoles from back-bonding charge flow, gives 1.72. All three effects together give 1.75 for the chosen parameters.

## Check in Python

```python
# Result under test: in octahedral M(CO)6 with six d-pi electrons and equal
# d-pi couplings, back-bonding gives k_trans = 2 k_cis = 2 kappa, where
#   kappa = 8 t^2 x (2b + g/x) (b + (1+2t) g/x) / (1+4t)^3,
#   x = Delta - E,  t = beta^2/x^2,  E = (Delta - sqrt(Delta^2+16 beta^2))/2.
# Symbols: q_i stretch of CO i; Delta pi* level above the d level (d level = 0);
# g fall of the pi* level per stretch; beta d-pi coupling; b its relative growth
# per stretch. Energies in eV, lengths in angstrom.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

DELTA, BETA, G = 4.0, 1.5, 8.0
DECAY = 1.4                      # decay of beta with M-C distance, 1/angstrom
M_C, M_O = 12.000, 15.995        # atomic masses, u
B = DECAY * M_O / (M_C + M_O)    # carbon moves inward when CO stretches
K_DIAG = 105.0                   # total diagonal CO constant, eV/angstrom^2
U_D = 3.0                        # screened response of d level to d charge, eV
V_SIGMA, V_PI = 0.3, -0.1        # direct pi*-pi* couplings of cis ligands, eV
DIPOLE_SLOPE = 0.6               # intrinsic CO dipole derivative, e
R_MID = 2.5                      # metal to CO midpoint, angstrom
TEMP = 330.0                     # precursor temperature, K

axes = np.eye(3)
ligands = [s * axes[a] for a in range(3) for s in (1, -1)]
X, Z, MINUS_Z = 0, 4, 5
pi_orbitals = [(i, axes[c]) for i in range(6) for c in range(3) if c != i // 2]
owner = np.array([i for i, e in pi_orbitals])


def quadratic_form(a, c):
    form = np.zeros((3, 3))
    form[a, c] = form[c, a] = 1.0
    return form


t2g_forms = [quadratic_form(0, 1), quadratic_form(1, 2), quadratic_form(2, 0)]
eg_forms = [np.diag([1.0, -1.0, 0.0]), np.diag([-1.0, -1.0, 2.0])]


def angular_couplings(forms):
    return np.array([[ligands[i] @ f @ e for i, e in pi_orbitals] for f in forms])


ANGULAR = angular_couplings(t2g_forms)
assert np.allclose(angular_couplings(eg_forms), 0)
assert np.all(np.count_nonzero(ANGULAR, axis=1) == 4)

DIRECT = np.zeros((12, 12))
for m, (i, e1) in enumerate(pi_orbitals):
    for n, (j, e2) in enumerate(pi_orbitals):
        if i // 2 != j // 2:
            r = (ligands[j] - ligands[i]) / np.sqrt(2)
            DIRECT[m, n] = (e1 @ e2) * V_PI + (e1 @ r) * (e2 @ r) * (V_SIGMA - V_PI)


def band(q, beta=BETA, scale=(1, 1, 1), d_level=0.0, direct=False):
    """Energy of six electrons and their total population on the d orbitals."""
    h = np.zeros((15, 15))
    h[:3, :3] = d_level * np.eye(3)
    h[3:, 3:] = np.diag(DELTA - G * q[owner])
    if direct:
        h[3:, 3:] += DIRECT
    h[:3, 3:] = np.array(scale)[:, None] * ANGULAR * beta * np.exp(B * q[owner])
    h[3:, :3] = h[:3, 3:].T
    levels, vectors = np.linalg.eigh(h)
    return 2 * levels[:3].sum(), 2 * (vectors[:3, :3] ** 2).sum()


def mixed(energy, i, j):
    """Mixed second derivative, extrapolated from two step lengths."""
    def at_step(h):
        total = 0.0
        for si in (1, -1):
            for sj in (1, -1):
                q = np.zeros(6)
                q[i] += si * h
                q[j] += sj * h
                total += si * sj * energy(q)
        return total / (4 * h * h)
    return (4 * at_step(0.01) - at_step(0.02)) / 3


def kappa_formula(beta):
    level = (DELTA - np.sqrt(DELTA**2 + 16 * beta**2)) / 2
    x = DELTA - level
    t = beta**2 / x**2
    return (8 * t**2 * x * (2 * B + G / x) * (B + (1 + 2 * t) * G / x)
            / (1 + 4 * t)**3)


def kappa_leading(beta):
    return 8 * beta**4 / DELTA**3 * (2 * B + G / DELTA) * (B + G / DELTA)


# All fifteen ligand pairs, from the full Hamiltonian
kappa = kappa_formula(BETA)
force = K_DIAG * np.eye(6)
for i in range(6):
    for j in range(i):
        force[i, j] = force[j, i] = mixed(lambda q: band(q)[0], i, j)
        expected = 2 * kappa if i // 2 == j // 2 else kappa
        assert abs(force[i, j] / expected - 1) < 1e-4
k_cis, k_trans = force[Z, X], force[Z, MINUS_Z]
assert abs(k_trans / k_cis - 2) < 1e-6

# Level and charge transfer
zero = np.zeros(6)
energy0, d_pop0 = band(zero)
level = (DELTA - np.sqrt(DELTA**2 + 16 * BETA**2)) / 2
x_gap = DELTA - level
t_mix = BETA**2 / x_gap**2
assert abs(energy0 / 6 - level) < 1e-10
assert abs(d_pop0 - 6 / (1 + 4 * t_mix)) < 1e-10

# Weak coupling: the interaction starts at the fourth power of beta
weak = [mixed(lambda q, s=s: band(q, beta=s)[0], Z, X) for s in (0.05, 0.1)]
power = np.log2(weak[1] / weak[0])
assert abs(power - 4) < 0.05
assert abs(weak[0] / kappa_leading(0.05) - 1) < 0.02

# Sharing is the cause: decouple the d_zx orbital
cut = (1, 1, 0)
cis_cut = mixed(lambda q: band(q, scale=cut)[0], Z, X)
trans_cut = mixed(lambda q: band(q, scale=cut)[0], Z, MINUS_Z)
assert abs(cis_cut) < 1e-7
assert abs(trans_cut / k_trans - 0.5) < 1e-6

# Unequal couplings break the ratio
uneven = (1, 1, 0.8)
cis_uneven = mixed(lambda q: band(q, scale=uneven)[0], Z, X)
trans_uneven = mixed(lambda q: band(q, scale=uneven)[0], Z, MINUS_Z)
kappa_small = kappa_formula(0.8 * BETA)
assert abs(cis_uneven / kappa_small - 1) < 1e-4
assert abs(trans_uneven / (kappa + kappa_small) - 1) < 1e-4
assert abs(trans_uneven / cis_uneven - 2) > 0.01

# Stretching branches
branches = np.linalg.eigvalsh(force)
assert np.allclose(branches, [K_DIAG - 2 * kappa] * 3 + [K_DIAG] * 2
                   + [K_DIAG + 6 * kappa], atol=1e-3)
TO_N_PER_M = const.e / const.angstrom**2
mass = M_C * M_O / (M_C + M_O) * const.atomic_mass
quanta = const.hbar * np.sqrt(branches * TO_N_PER_M / mass) / const.e


# Neglected effect: d level follows the total d charge self-consistently
def feedback_energy(direct):
    reference = band(zero, direct=direct)[1]

    def energy(q):
        def mismatch(v):
            return v - U_D * (band(q, d_level=v, direct=direct)[1] - reference)
        v = brentq(mismatch, -1.0, 1.0, xtol=1e-13)
        return band(q, d_level=v, direct=direct)[0] - v * reference - v * v / (2 * U_D)
    return energy


with_u = feedback_energy(False)
cis_u, trans_u = mixed(with_u, Z, X), mixed(with_u, Z, MINUS_Z)
step = 1e-3
dq = np.zeros(6)
dq[Z] = step
pop_slope = (band(dq)[1] - band(-dq)[1]) / (2 * step)
chi = -(band(zero, d_level=step)[1] - band(zero, d_level=-step)[1]) / (2 * step)
extra = U_D * pop_slope**2 / (1 + U_D * chi)
assert abs((cis_u - k_cis) / extra - 1) < 1e-3
assert abs((trans_u - k_trans) / extra - 1) < 1e-3
assert trans_u / cis_u < 2

# Neglected effect: direct coupling between pi* orbitals of cis ligands
cis_h = mixed(lambda q: band(q, direct=True)[0], Z, X)
trans_h = mixed(lambda q: band(q, direct=True)[0], Z, MINUS_Z)

# Neglected effect: through-space coupling of the CO dipoles
COULOMB = const.e / (4 * np.pi * const.epsilon_0 * const.angstrom)


def dipole_constant(i, j):
    separation = R_MID * (ligands[j] - ligands[i])
    distance = np.linalg.norm(separation)
    r = separation / distance
    a, c = ligands[i], ligands[j]
    return COULOMB * DIPOLE_SLOPE**2 * (a @ c - 3 * (a @ r) * (c @ r)) / distance**3


cis_d, trans_d = dipole_constant(Z, X), dipole_constant(Z, MINUS_Z)
with_all = feedback_energy(True)
cis_all = mixed(with_all, Z, X) + cis_d
trans_all = mixed(with_all, Z, MINUS_Z) + trans_d
thermal = np.exp(-quanta[0] * const.e / (const.k * TEMP))

A2 = "eV/angstrom^2"
print(f"input pi* level above d level Delta: {DELTA:.1f} eV")
print(f"input d-pi coupling beta: {BETA:.1f} eV")
print(f"input pi* level slope g: {G:.1f} eV/angstrom")
print(f"input coupling decay with M-C distance a: {DECAY:.1f} 1/angstrom")
print(f"input masses of C and O: {M_C:.3f} {M_O:.3f} u")
print(f"coupling growth per CO stretch b: {B:.4f} 1/angstrom")
print(f"input diagonal CO constant k: {K_DIAG:.1f} {A2}")
print(f"bonding d-pi level E: {level:.4f} eV")
print(f"x = Delta - E: {x_gap:.4f} eV")
print(f"t = beta^2/x^2: {t_mix:.5f} (no unit)")
print(f"electrons given to each CO: {(6 - d_pop0) / 6:.4f} e")
print(f"kappa from closed formula: {kappa:.5f} {A2}")
print(f"k_cis from full Hamiltonian: {k_cis:.5f} {A2}")
print(f"k_trans from full Hamiltonian: {k_trans:.5f} {A2}")
print(f"k_cis converted: {k_cis * TO_N_PER_M:.2f} N/m")
print(f"k_trans converted: {k_trans * TO_N_PER_M:.2f} N/m")
print(f"ratio k_trans/k_cis: {k_trans / k_cis:.6f} (no unit)")
print(f"weak-coupling formula at this beta: {kappa_leading(BETA):.4f} {A2}")
print(f"power of beta at weak coupling: {power:.3f} (no unit)")
print(f"d_zx decoupled, cis z-x constant: {abs(cis_cut):.5f} {A2}")
print(f"d_zx decoupled, trans z constant: {trans_cut:.5f} {A2}")
print(f"d_zx coupling times 0.8, cis z-x: {cis_uneven:.5f} {A2}")
print(f"d_zx coupling times 0.8, trans z: {trans_uneven:.5f} {A2}")
print(f"d_zx coupling times 0.8, ratio: {trans_uneven / cis_uneven:.4f} (no unit)")
print(f"T1u constant: {branches[0]:.4f} {A2}")
print(f"Eg constant: {branches[3]:.4f} {A2}")
print(f"A1g constant: {branches[5]:.4f} {A2}")
print(f"T1u stretch quantum: {quanta[0]:.5f} eV")
print(f"Eg stretch quantum: {quanta[3]:.5f} eV")
print(f"A1g stretch quantum: {quanta[5]:.5f} eV")
print(f"input d-charge response U: {U_D:.1f} eV")
print(f"d population slope per CO stretch: {pop_slope:.4f} e/angstrom")
print(f"d population response chi: {chi:.4f} 1/eV")
print(f"feedback addition to every pair: {extra:.4f} {A2}")
print(f"with feedback, cis and trans: {cis_u:.4f} {trans_u:.4f} {A2}")
print(f"with feedback, ratio: {trans_u / cis_u:.4f} (no unit)")
print(f"input direct pi*-pi* sigma and pi: {V_SIGMA:.1f} {V_PI:.1f} eV")
print(f"with direct coupling, cis and trans: {cis_h:.4f} {trans_h:.4f} {A2}")
print(f"with direct coupling, ratio: {trans_h / cis_h:.4f} (no unit)")
print(f"input CO dipole slope: {DIPOLE_SLOPE:.1f} e")
print(f"input metal to CO midpoint: {R_MID:.1f} angstrom")
print(f"dipole additions, cis and trans: {cis_d:.4f} {trans_d:.4f} {A2}")
print(f"with dipoles, ratio: {(k_trans + trans_d) / (k_cis + cis_d):.4f} (no unit)")
print(f"all three effects, cis and trans: {cis_all:.4f} {trans_all:.4f} {A2}")
print(f"all three effects, ratio: {trans_all / cis_all:.4f} (no unit)")
print(f"input precursor temperature: {TEMP:.0f} K")
print(f"Boltzmann factor of T1u quantum: {thermal:.2e} (no unit)")
print("all good")
```

Printed output:

```
input pi* level above d level Delta: 4.0 eV
input d-pi coupling beta: 1.5 eV
input pi* level slope g: 8.0 eV/angstrom
input coupling decay with M-C distance a: 1.4 1/angstrom
input masses of C and O: 12.000 15.995 u
coupling growth per CO stretch b: 0.7999 1/angstrom
input diagonal CO constant k: 105.0 eV/angstrom^2
bonding d-pi level E: -1.6056 eV
x = Delta - E: 5.6056 eV
t = beta^2/x^2: 0.07161 (no unit)
electrons given to each CO: 0.2226 e
kappa from closed formula: 0.79491 eV/angstrom^2
k_cis from full Hamiltonian: 0.79491 eV/angstrom^2
k_trans from full Hamiltonian: 1.58982 eV/angstrom^2
k_cis converted: 12.74 N/m
k_trans converted: 25.47 N/m
ratio k_trans/k_cis: 2.000000 (no unit)
weak-coupling formula at this beta: 6.3781 eV/angstrom^2
power of beta at weak coupling: 3.981 (no unit)
d_zx decoupled, cis z-x constant: 0.00000 eV/angstrom^2
d_zx decoupled, trans z constant: 0.79491 eV/angstrom^2
d_zx coupling times 0.8, cis z-x: 0.54439 eV/angstrom^2
d_zx coupling times 0.8, trans z: 1.33930 eV/angstrom^2
d_zx coupling times 0.8, ratio: 2.4602 (no unit)
T1u constant: 103.4102 eV/angstrom^2
Eg constant: 105.0000 eV/angstrom^2
A1g constant: 109.7694 eV/angstrom^2
T1u stretch quantum: 0.25109 eV
Eg stretch quantum: 0.25302 eV
A1g stretch quantum: 0.25870 eV
input d-charge response U: 3.0 eV
d population slope per CO stretch: -0.5376 e/angstrom
d population response chi: 0.2880 1/eV
feedback addition to every pair: 0.4652 eV/angstrom^2
with feedback, cis and trans: 1.2601 2.0550 eV/angstrom^2
with feedback, ratio: 1.6308 (no unit)
input direct pi*-pi* sigma and pi: 0.3 -0.1 eV
with direct coupling, cis and trans: 0.7130 1.8524 eV/angstrom^2
with direct coupling, ratio: 2.5979 (no unit)
input CO dipole slope: 0.6 e
input metal to CO midpoint: 2.5 angstrom
dipole additions, cis and trans: 0.1759 0.0829 eV/angstrom^2
with dipoles, ratio: 1.7230 (no unit)
all three effects, cis and trans: 1.3928 2.4392 eV/angstrom^2
all three effects, ratio: 1.7513 (no unit)
input precursor temperature: 330 K
Boltzmann factor of T1u quantum: 1.46e-04 (no unit)
all good
```
